The Z^(5/3) term in the energy of a neutral atom

1. The model and its Thomas–Fermi solution

Use hartree atomic units (ħ = m = e = 4πε₀ = 1). A point nucleus of charge Z binds Z nonrelativistic electrons, two to an orbital. The energy E is the minimum of the Kohn–Sham kinetic energy plus nuclear attraction, Hartree repulsion and Dirac exchange, with no correlation term. We seek its smooth part at large Z: what remains when terms that oscillate with zero mean as shells fill are dropped.

Let V be the potential energy of an electron, V_H = V + Z/r its Hartree part, n the density and μ the chemical potential. Put p = √(2(μ − V)); integrals run over the region where p is real. With ε the eigenvalues of H = −∇²/2 + V, define

Ω = Σ (ε − μ), summed over spin orbitals with ε < μ.

Without exchange, E is the stationary value, with respect to V and μ, of

Ω + μZ − (1/(8π)) ∫ |∇V_H|² d³r.   (1)

Varying μ fixes the electron number at Z. Varying V, with δΩ/δV = n, gives Poisson's equation,

∇²V = −4πn for r > 0.   (2)

Thomas–Fermi (TF) theory replaces the sum by an integral over phase space, filled up to momentum p:

Ω₀ = −(1/(15π²)) ∫ p⁵ d³r,   n = p³/(3π²).   (3)

The neutral solution has μ = 0. Put V = −Zφ(x)/r and r = bx, with b = b₀Z^(−1/3) and b₀ = (1/2)(3π/4)^(2/3). Then (2) and (3) give

d²φ/dx² = φ^(3/2)/√x,   φ(0) = 1,   φ(∞) = 0.   (4)

The solution starts as 1 − Bx + (4/3)x^(3/2) and ends as 144/x³. Numerical integration gives B = 1.5881 and I = ∫₀^∞ φ² dx = 0.6154. The small-x form shows that V_H(0) = ZB/b. With μ = 0 the Hellmann–Feynman theorem reads dE/dZ = −V_H(0), so

E_TF = −c₀Z^(7/3),   c₀ = 3B/(7b₀) = 0.7687.   (5)

Predict: a correction to the energy also changes V. Must (4) be solved again?

Not at first order. The energy is stationary, so a small added term shifts it by that term's value at the TF solution. Dirac exchange is one such term:

E_x = −(3/4)(3/π)^(1/3) ∫ n^(4/3) d³r = −(1/(4π³)) ∫ p⁴ d³r.

Since p⁴ = 4Z²φ²/r², the last integral is 16πZ²bI, and

E_x = −(4b₀I/π²) Z^(5/3) = −0.2208 Z^(5/3).   (6)

The other term is Ω − Ω₀, the error of the phase-space integral for the sum of eigenvalues in the TF potential. The two routes compute it by different methods.

2. The Coulomb reference

Near the nucleus V is −Z/r plus the constant V_H(0), which can be absorbed into μ. So first take V = −Z/r and write μ = −Z²/(2M²). Shell k holds 2k² states of energy −Z²/(2k²). The number of filled shells is K, the integer part of M, and

Ω = −Z²K + Z²K(K + 1/2)(K + 1)/(3M²).

The integral (3) gives Ω₀ = −(2/3)Z²M. Write K + 1/2 = M + s, so that s is a sawtooth that runs evenly between 1/2 and −1/2 as M grows.

Predict: what is left of Ω − Ω₀ after averaging over s?

Substitution gives

Ω − Ω₀ = Z² [1/2 + (s² − 1/12)/M + s(s² − 1/4)/(3M²)].   (7)

The mean of s² is 1/12, and the last term is odd in s. The smooth part is therefore Z²/2, the Scott term. It does not depend on μ, and a pure Coulomb potential has no further smooth correction.

3. Route A: the short-time expansion of the propagator

Let C(r, β) be the diagonal element of exp(−βH) at the point r. By the Feynman–Kac formula,

C = (2πβ)^(−3/2) ⟨exp(−∫₀^β V(r + ξ(τ)) dτ)⟩.

The average runs over Gaussian paths ξ that start and end at zero. They have zero mean and independent Cartesian components, each with covariance τ(β − τ′)/β between times τ ≤ τ′. With ħ restored the covariance carries a factor ħ², so the second order in ξ is the ħ² correction.

Predict: expand V about r. Which combinations of its derivatives survive the average?

There are two. The quadratic Taylor term gives −∇²V/2 times the integral of the variance, ∫₀^β τ(β − τ)/β dτ = β²/6. The linear term averages to zero, but its square gives |∇V|²/2 times the double integral of the covariance, which is β³/12. Hence

C = (2πβ)^(−3/2) exp(−βV) [1 − β²∇²V/12 + β³|∇V|²/24].   (8)

Now pass from β to μ. One level contributes ε − μ to Ω when μ > ε. Multiplying by exp(−βμ) and integrating over μ turns this into −exp(−βε)/β². The spatial density of Ω is thus the inverse Laplace transform of −C/β², doubled for spin.

The function β^(−a) exp(−βV) is the transform of (μ − V)^(a−1)/Γ(a), taken for μ > V. The three terms of (8) have a = 7/2, 3/2 and 1/2. With μ − V = p²/2, the first reproduces Ω₀, and the other two give

Ω₂ = (1/(24π²)) ∫ (2p∇²V − |∇V|²/p) d³r.   (9)

Predict: does this integral converge at the nucleus?

It does not, because |∇V|²/p grows as r^(−7/2). Cut out a sphere of radius r_c, with 1/Z ≪ r_c ≪ b, and use (9) outside it. Since ∇p = −∇V/p, the integrand equals p∇²V + ∇·(p∇V). Gauss's theorem turns the divergence into surface terms. The one at infinity vanishes, since r²p dV/dr falls as r^(−5). The one at r_c is

S = −(1/(6π)) r²p dV/dr, evaluated at r = r_c.

The outside region therefore contributes S plus the integral of p∇²V/(24π²).

Predict: S diverges as the sphere shrinks. What cancels it?

The inside does. Make the same cut in the Coulomb reference, with μ = −V_H(0). There ∇²V = 0 outside the sphere and p = 0 at the outer boundary, so the outside correction is just the surface term S_C at r_c. By (7) the whole smooth correction is Z²/2. The inside must then contribute Z²/2 − S_C, and we take the inside of the atom to contribute the same.

Put x_c = r_c/b. Both S and S_C are of order Z^(5/3)/√x_c. The two potentials first differ in the x^(3/2) term of φ, so S − S_C is at most of order Z^(5/3)x_c. It drops out of the Z^(5/3) coefficient as x_c → 0, leaving

Ω − Ω₀ = Z²/2 + ΔE,   ΔE = (1/(24π²)) ∫ p∇²V d³r over r > 0.   (10)

Predict: insert Poisson's equation. Which power of p appears?

Equations (2) and (3) give ∇²V = −4p³/(3π). The integrand is proportional to p⁴, as it is for exchange:

ΔE = −(1/(18π³)) ∫ p⁴ d³r = (2/9) E_x.   (11)

4. Route B: counting radial levels

This route starts from the quantum numbers and uses none of (8) to (11). Let N(ε) be the number of spin orbitals below an energy ε < 0. Then, at μ = 0,

Ω = −∫ N(ε) dε, from ε = −∞ to 0.

In this section p = √(2(ε − V)). The radial equation is d²u/dr² + [p² − l(l + 1)/r²]u = 0. Substitute r = exp(y), u = √r w and λ = l + 1/2, and let primes mean d/dy:

w″ + (F − λ²)w = 0,   F(y) = r²p².   (12)

At fixed ε, read this as a one-dimensional eigenvalue problem for Λ = λ². Call Λ_j = λ_j² the eigenvalue whose solution has j nodes. Energy levels rise with l, so the level with j radial nodes and angular momentum l lies below ε when l + 1/2 < λ_j.

Predict: how many states belong to one value of j? Is the smooth answer 2λ_j²?

It has an extra constant. Each l holds 4(l + 1/2) states. The allowed values are l = 0, …, L − 1, with L the integer part of λ_j + 1/2, and together they hold 2L² states. Write L = λ_j + s, with s again a sawtooth. Then 2L² = 2λ_j² + 4λ_j s + 2s², and averaging over s gives

N = Σ_j (2Λ_j + 1/6).   (13)

Assume that F has a single maximum F_m, where F″ = −κ < 0. The WKB quantization rule through second order, for a smooth well with two turning points, is

j + 1/2 = ν(Λ) = (1/π) ∫ √(F − Λ) dy − (1/(24π)) dJ/dΛ,

J(Λ) = ∫ F″/√(F − Λ) dy.   (14)

Both integrals run between the turning points. At fixed x and ε/Z^(4/3), F scales as Z^(2/3). The two terms of ν therefore scale as Z^(1/3) and Z^(−1/3).

The sum over j samples Λ(ν) at half-integers. The midpoint Euler–Maclaurin formula gives

Σ_j Λ_j = ∫ Λ dν + (1/24) dΛ/dν at ν = 0.

The upper end of the sum adds oscillating terms, which we drop. Integration by parts turns ∫ Λ dν into ∫ ν dΛ, taken to this order from 0 to F_m. Inserting (14) and doing the Λ integral first,

∫ Λ dν = (2/(3π)) ∫ F^(3/2) dy + [J(0) − J(F_m)]/(24π).

Predict: J(F_m) belongs to the circular orbits, where the turning points merge. Does it survive?

It cancels. Near its maximum F is a parabola, for which J(F_m) = −π√(2κ) and, at leading order, ν = (F_m − Λ)/√(2κ). The term −J(F_m)/(24π) equals +√(2κ)/24, while the Euler–Maclaurin term equals −√(2κ)/24.

The constant 1/6 in (13) multiplies the number of values of j, which is (1/π) ∫ √F dy at leading order. Collecting terms,

N = (4/(3π)) ∫ F^(3/2) dy + J(0)/(12π) + (1/(6π)) ∫ √F dy.   (15)

With dy = dr/r, the first term is ∫ p³/(3π²) d³r, the TF count, which yields Ω₀. Call the other two N₂. The last of them is (1/(6π)) ∫ p dr.

Predict: by (7), N₂ must vanish for a Coulomb potential. What must J(0) contain?

It must contain −2 ∫ p dr. To check this, apply r d/dr twice to r²p² and use ∇²(p²) = −2∇²V:

F″ = −2r⁴∇²V + 6r³p dp/dr + 4r²p².

Multiply by dy/√F = dr/(r²p) and integrate. The product rp vanishes at the nucleus and at the turning point, so 6 ∫ r (dp/dr) dr = −6 ∫ p dr. Thus

J(0) = −2 ∫ (r²∇²V/p) dr − 2 ∫ p dr,

N₂ = −(1/(6π)) ∫ (r²∇²V/p) dr.   (16)

Now integrate −N₂ over ε. At fixed r we have dε = p dp, so ∫ dε/p is the value of p at ε = 0. The correction to Ω is

ΔE = (1/(6π)) ∫ r²p∇²V dr, with p = √(2Zφ/r).

In the TF potential ∇²V = −Z(d²φ/dx²)/(b²r). By (4), √(xφ) d²φ/dx² = φ², and so

ΔE = −(√2 I/(6π√b₀)) Z^(5/3) = −0.04907 Z^(5/3).   (17)

Predict: divide by (6). Does the ratio depend on the numerical solution of (4)?

No, because I cancels. With b₀^(3/2) = 3π/(8√2),

ΔE/E_x = √2 π/(24 b₀^(3/2)) = 2/9,

in agreement with (11).

The oscillating terms dropped from N still have to be integrated upward from ε = −∞. For the deep levels we take them to be those of the Coulomb reference. There N₂ = 0, so (7) is their whole integral: Z²/2 plus oscillating terms. This supplies the Scott term of Route B.

5. The total energy, the kinetic energy and zinc

Adding E_TF, the Scott term, E_x and ΔE = (2/9)E_x gives

E = −c₀Z^(7/3) + Z²/2 − c₂Z^(5/3),   (18)

with c₀ = 0.7687 and c₂ = (11/9)(4b₀I/π²) = 0.2699. The last term of (18) is the Schwinger correction.

Predict: what are the three coefficients of the kinetic energy T?

Shrink all lengths of the minimizing orbitals by a factor η, keeping them normalized. The kinetic energy becomes η²T. The remainder U, made of nuclear attraction, Hartree repulsion and exchange, becomes ηU. The minimum lies at η = 1, so T = −U/2 = −E. This virial theorem holds at each Z, so every coefficient changes sign:

T = c₀Z^(7/3) − Z²/2 + c₂Z^(5/3).   (19)

Evaluate (18) for the nuclear charge of zinc, Z = 30.

Predict: how do the four contributions rank in magnitude?

In hartree, the steps are:

TF term: -2149.8.

Add the Scott term, 450.0: the sum is -1699.8.

Add exchange, -64.0: the sum is -1763.8.

Add ΔE, -14.2: the sum is -1778.0.

Each contribution is smaller in magnitude than the one before it. The last sum is the model's smooth energy through order Z^(5/3). Equation (19) gives T = 1778.0 hartree.

6. What each route assumes

Both routes take a neutral, nonrelativistic atom with a point nucleus, Dirac exchange and no correlation term. Both treat Z as large, evaluate the corrections to first order at the TF solution, stop at order ħ² and keep the smooth part. Both take the Scott term from the Coulomb sum (7). The ratio 2/9 further requires the self-consistency of (2) and (3): for the bare Coulomb potential ΔE is zero.

Route A assumes that V varies slowly enough for (8) to be used everywhere outside the small sphere. It takes the term-by-term Laplace inversion to give the smooth part of Ω. It also assumes a matching radius with 1/Z ≪ r_c ≪ b, inside which the correction is that of the Coulomb reference. Apart from the Coulomb sum (7), it needs no quantum numbers, and (9) is derived without spherical symmetry.

Route B assumes a central potential for which F has a single maximum at each ε < 0. It applies the second-order rule (14) to all j and l, including the smallest. It assumes that the sawtooth terms, integrated over energy, leave no smooth contribution through order Z^(5/3) beyond the Coulomb constant Z²/2. It needs no matching radius, because every integral in (15) to (17) converges at the nucleus.